**Finite-size velocity of a saturated KPZ interface**

The program tests the leading law $v_L-v_\infty=-Ak/(2L)$, where $L$ is the period, $A$ the squared-height-difference amplitude and $k$ the second tilt derivative of the bulk velocity. For a lattice deposition model it solves the full master equation on small rings and asserts agreement with the pair-weight stationary state and with fixed-tilt transfer-matrix sums. It obtains $A$ and $k$ separately from the infinite chain, compares them with closed formulas, and asserts that the scaled velocity correction approaches $-Ak/2$ for three values of the rate parameter. For the continuum equation it asserts conservation and zero divergence of the nonlinear drift, the periodic formula for the mean squared height difference, the smooth-cutoff deficit and the length dependence caused by a sharp cutoff. A stochastic simulation from a flat surface is also required to reproduce the predicted velocity and slope spectrum within stated tolerances. In the main lattice example the scaled correction at $L=800$ is 0.34813, against a predicted 0.34808. The continuum simulation gives a correction of $-0.320$ with standard error 0.005, against a predicted $-0.318$.

## Check in Python

```python
"""Finite-size velocity of a saturated periodic KPZ interface.

Result under test: v_L - v_inf = -A*k/(2*L) to leading order in 1/L.
  h_t = nu*h_xx + (k/2)*h_x**2 + noise, noise strength 2*D, zero mean tilt
  A : mean squared height difference per distance in the infinite surface,
      in the limit of large distance
  k : nonlinear coefficient, also the second tilt derivative of v_inf
  L : period; the microscopic cutoff (lattice or smooth, not a sharp
      spectral one) is fixed when L changes
Lattice model: n=1 is a down step, n=0 an up step. A local minimum (1,0)
with outer steps a,b is filled (height +2) at rate 1+eps*(a-b).
Lattice units: spacing 1, basic filling rate 1.
"""
from itertools import combinations
import numpy as np
from scipy.optimize import brentq

# ---------- lattice growth: full master equation on small rings ----------
def master_equation(length, eps):
    states = []
    for occupied in combinations(range(length), length // 2):
        state = [0] * length
        for site in occupied:
            state[site] = 1
        states.append(tuple(state))
    index = {state: j for j, state in enumerate(states)}
    size = len(states)
    generator = np.zeros((size, size))
    escape = np.zeros(size)
    for j, state in enumerate(states):
        for i in range(length):
            right = (i + 1) % length
            if state[i] == 1 and state[right] == 0:
                rate = 1 + eps * (state[i - 1] - state[(i + 2) % length])
                new = list(state)
                new[i], new[right] = 0, 1
                generator[index[tuple(new)], j] += rate
                generator[j, j] -= rate
                escape[j] += rate
    system = generator.copy()
    system[-1, :] = 1.0
    rhs = np.zeros(size)
    rhs[-1] = 1.0
    probability = np.linalg.solve(system, rhs)
    pairs = np.array([sum(s[i] * s[i - 1] for i in range(length))
                      for s in states])
    weight = ((1 - eps) / (1 + eps)) ** pairs
    weight = weight / weight.sum()
    return 2 * probability @ escape / length, np.max(np.abs(probability - weight))


def fixed_tilt_velocity(length, eps):
    """Exact sum over all zero-tilt rings with the pair weight."""
    w = (1 - eps) / (1 + eps)
    phase = 2 * np.pi * np.arange(length + 1) / (length + 1)
    z = np.exp(1j * phase) / w
    transfer = np.empty((length + 1, 2, 2), dtype=complex)
    transfer[:, 0, :] = 1.0
    transfer[:, 1, 0] = z
    transfer[:, 1, 1] = w * z
    transfer /= 1 + 1 / np.sqrt(w)
    select = np.exp(-1j * phase * (length // 2))
    power2 = np.linalg.matrix_power(transfer, length - 2)
    power1 = power2 @ transfer
    power0 = power1 @ transfer
    t01, t10, t11 = transfer[:, 0, 1], transfer[:, 1, 0], transfer[:, 1, 1]
    norm = np.sum(select * np.trace(power0, axis1=1, axis2=2))
    p10 = np.sum(select * t10 * power1[:, 0, 1]) / norm
    p110 = np.sum(select * t11 * t10 * power2[:, 0, 1]) / norm
    p101 = np.sum(select * t10 * t01 * power2[:, 1, 1]) / norm
    return (2 * (p10 + eps * (p110 - p101))).real


# ---------- lattice growth: infinite surface ----------
def infinite_chain(log_z, eps):
    w, z = (1 - eps) / (1 + eps), np.exp(log_z)
    transfer = np.array([[1.0, 1.0], [z, w * z]])
    values, vectors = np.linalg.eig(transfer)
    top = np.argmax(values.real)
    vec = np.abs(vectors[:, top].real)
    step = transfer * vec[None, :] / (values[top].real * vec[:, None])
    rho = step[0, 1] / (step[0, 1] + step[1, 0])
    p10 = rho * step[1, 0]
    velocity = 2 * p10 * (1 + eps * (step[1, 1] - step[0, 1]))
    return 1 - 2 * rho, velocity, step


def bulk_velocity(tilt, eps):
    root = brentq(lambda y: infinite_chain(y, eps)[0] - tilt, -8, 8,
                  xtol=1e-14, rtol=1e-14)
    return infinite_chain(root, eps)[1]


def bulk_amplitude(eps):
    root = brentq(lambda y: infinite_chain(y, eps)[0], -8, 8, xtol=1e-14)
    step = infinite_chain(root, eps)[2]
    sigma = np.array([1.0, -1.0])
    corr = [0.5 * sigma @ np.linalg.matrix_power(step, r) @ sigma
            for r in range(201)]
    def squared_difference(r):
        return r * corr[0] + 2 * sum((r - d) * corr[d] for d in range(1, r))
    return (squared_difference(200) - squared_difference(100)) / 100


def bulk_curvature(eps, d=0.02):
    v = [bulk_velocity(m * d, eps) for m in (-2, -1, 0, 1, 2)]
    return (-v[0] + 16 * v[1] - 30 * v[2] + 16 * v[3] - v[4]) / (12 * d * d)


def closed_forms(eps):
    w = (1 - eps) / (1 + eps)
    root = np.sqrt(w)
    c = 1 / (2 * (1 + root))
    v = 2 * c - 8 * eps * (1 - w) * c**3
    k = (-1 / root + 12 * eps * (1 - w) * c**2 / root
         - 16 * eps * (1 - w) * c**3)
    return root, k, v


sizes = (50, 200, 800)
example_eps = 0.5
for eps in (example_eps, 0.0, -0.3):
    A_num, k_num, v_num = bulk_amplitude(eps), bulk_curvature(eps), bulk_velocity(0, eps)
    A_formula, k_formula, v_formula = closed_forms(eps)
    assert abs(A_num - A_formula) < 1e-9
    assert abs(k_num - k_formula) < 2e-5   # finite-difference error
    assert abs(v_num - v_formula) < 1e-10
    small = {}
    for length in (6, 8, 10, 12):
        small[length], weight_error = master_equation(length, eps)
        assert weight_error < 1e-11
        assert abs(small[length] - fixed_tilt_velocity(length, eps)) < 1e-10
        if eps == 0:
            assert abs(small[length] - length / (2 * (length - 1))) < 1e-11
    large = {length: fixed_tilt_velocity(length, eps) for length in sizes}
    target = -A_num * k_num / 2
    scaled = {length: length * (large[length] - v_num) for length in sizes}
    residual = {length: abs(scaled[length] - target) for length in sizes}
    assert residual[800] < 0.01 * abs(target)
    # the remainder must fall at least about as 1/L (k carries a small FD error)
    assert residual[800] < 0.3 * residual[200] + 2e-5
    print(f"eps={eps:+.1f}: A={A_num:.6f} spacing, k={k_num:.5f} spacing*rate")
    print(f"  v_inf={v_num:.6f} spacing*rate, -A*k/2={target:.6f} spacing^2*rate")
    print(f"  L*(v_L-v_inf) at L=800: {scaled[800]:.6f} spacing^2*rate")
    if eps == example_eps:
        print(f"  pair weight w={(1-eps)/(1+eps):.6f} (no unit)")
        for length, velocity in list(small.items()) + list(large.items()):
            print(f"  L={length:3d} spacings: v_L={velocity:.7f}, "
                  f"v_inf-A*k/(2L)={v_num + target/length:.7f} spacing*rate")
        for length in sizes:
            print(f"  L={length:3d}: L*(v_L-v_inf)={scaled[length]:.6f} spacing^2*rate")

# ---------- continuum equation with smooth cutoff ----------
nu, D, k, period, smooth = 1.0, 1.0, 4.0, 2 * np.pi, 0.4
A = D / nu
M, grid = 8, 32
q = 2 * np.pi * np.arange(M + 1) / period
rho = np.exp(-0.5 * (q * smooth)**2)
rng = np.random.default_rng(71)


def nonlinear_drift(g):
    slope = np.fft.irfft(1j * q * rho * g, n=grid, axis=-1) * grid
    square = np.fft.rfft(slope**2, axis=-1)[..., :M + 1] / grid
    return 0.5 * k * rho * square


def slope_drift(real_modes):
    modes = real_modes[:M] + 1j * real_modes[M:]
    g = np.zeros(M + 1, dtype=complex)
    g[1:] = modes / (1j * q[1:])
    change = 1j * q[1:] * nonlinear_drift(g)[1:]
    return np.concatenate([change.real, change.imag])


point = rng.normal(size=2 * M)
drift = slope_drift(point)
assert np.linalg.norm(drift) > 0.1
power = point @ drift
divergence = 0.0
for j in range(2 * M):
    shift = np.zeros(2 * M)
    shift[j] = 0.1
    divergence += (slope_drift(point + shift)[j] - slope_drift(point - shift)[j]) / 0.2
assert abs(power) < 1e-10 and abs(divergence) < 1e-10

# Mean squared height difference of the unsmoothed periodic Gaussian surface.
distance = 0.3 * period
many = 2 * np.pi * np.arange(1, 200001) / period
difference = np.sum(4 * A / period * (1 - np.cos(many * distance)) / many**2)
assert abs(difference - A * distance * (1 - distance / period)) < 2e-5

# Smooth cutoff: the absent uniform mode gives a universal deficit.
bulk_square = A / (2 * np.sqrt(np.pi) * smooth)
for test_length in (period, 7.3, 11.9):
    modes = 2 * np.pi * np.arange(1, 400) / test_length
    square = 2 * A / test_length * np.sum(np.exp(-(smooth * modes)**2))
    assert abs(test_length * (square - bulk_square) + A) < 1e-10

# Sharp cutoff at fixed wavenumber: the deficit jumps with length.
cutoff = 10.0
sharp = []
for fraction in (0.1, 0.5, 0.9):
    test_length = 2 * np.pi * (20 + fraction) / cutoff
    count = 2 * np.floor(cutoff * test_length / (2 * np.pi))
    sharp.append(A * (count - test_length * cutoff / np.pi))
assert max(sharp) - min(sharp) > A

# Stochastic evolution from a flat surface. The noise of the mean height has
# zero average and no feedback, so it is omitted to reduce sampling error.
replicas, dt, start, stop = 2000, 0.01, 3.0, 8.0
g = np.zeros((replicas, M + 1), dtype=complex)
decay = np.exp(-nu * q**2 * dt)
kick = np.zeros(M + 1)
kick[1:] = np.sqrt(D / (nu * period * q[1:]**2) * (1 - decay[1:]**2) / 2)
first, last = round(start / dt), round(stop / dt)
spectrum, samples = np.zeros(M), 0
for step_number in range(last):
    if step_number == first:
        initial_height = g[:, 0].real.copy()
    k1 = nonlinear_drift(g)
    k2 = nonlinear_drift(g + 0.5 * dt * k1)
    k3 = nonlinear_drift(g + 0.5 * dt * k2)
    k4 = nonlinear_drift(g + dt * k3)
    g = g + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    noise = rng.normal(size=g.shape) + 1j * rng.normal(size=g.shape)
    g = g * decay + kick * noise
    if step_number >= first and step_number % 10 == 0:
        spectrum += np.mean(np.abs(g[:, 1:])**2, axis=0) * q[1:]**2 * period / A
        samples += 1
spectrum /= samples
speeds = (g[:, 0].real - initial_height) / (stop - start)
measured = speeds.mean()
error = speeds.std(ddof=1) / np.sqrt(replicas)
v_bulk = 0.5 * k * bulk_square
correction = -A * k / (2 * period)
assert error < 0.05 * abs(correction)
# statistical error plus a small allowance for the finite time step
assert abs(measured - v_bulk - correction) < 4 * error + 0.003
assert np.max(np.abs(spectrum - 1)) < 0.08

print("Continuum test (all quantities dimensionless):")
print(f"  nu={nu:.1f}, D={D:.1f}, k={k:.1f}, L={period:.6f}, smoothing length={smooth:.1f}")
print(f"  modes={M}, replicas={replicas}, time step={dt:.2f}, window={start:.0f} to {stop:.0f}")
print(f"  v_inf={v_bulk:.5f}, predicted v_L={v_bulk + correction:.5f}")
print(f"  simulated v_L={measured:.5f}, standard error={error:.5f}")
print(f"  predicted correction={correction:.5f}, simulated={measured-v_bulk:.5f}")
print(f"  slope spectrum / Gaussian value: {spectrum.min():.4f} to {spectrum.max():.4f}")
print(f"  mean squared height difference at r=0.3L: sum={difference:.5f}, "
      f"A*r*(1-r/L)={A*distance*(1-distance/period):.5f}")
print("  sharp-cutoff L*(mean square slope-bulk): "
      + ", ".join(f"{value:.3f}" for value in sharp))
print("verified")
```

Printed output:

```
eps=+0.5: A=0.577350 spacing, k=-1.20577 spacing*rate
  v_inf=0.549038 spacing*rate, -A*k/2=0.348076 spacing^2*rate
  L*(v_L-v_inf) at L=800: 0.348133 spacing^2*rate
  pair weight w=0.333333 (no unit)
  L=  6 spacings: v_L=0.6000000, v_inf-A*k/(2L)=0.6070508 spacing*rate
  L=  8 spacings: v_L=0.5906736, v_inf-A*k/(2L)=0.5925476 spacing*rate
  L= 10 spacings: v_L=0.5832037, v_inf-A*k/(2L)=0.5838457 spacing*rate
  L= 12 spacings: v_L=0.5777930, v_inf-A*k/(2L)=0.5780445 spacing*rate
  L= 50 spacings: v_L=0.5560126, v_inf-A*k/(2L)=0.5559996 spacing*rate
  L=200 spacings: v_L=0.5507796, v_inf-A*k/(2L)=0.5507785 spacing*rate
  L=800 spacings: v_L=0.5494733, v_inf-A*k/(2L)=0.5494732 spacing*rate
  L= 50: L*(v_L-v_inf)=0.348722 spacing^2*rate
  L=200: L*(v_L-v_inf)=0.348293 spacing^2*rate
  L=800: L*(v_L-v_inf)=0.348133 spacing^2*rate
eps=+0.0: A=1.000000 spacing, k=-1.00000 spacing*rate
  v_inf=0.500000 spacing*rate, -A*k/2=0.500000 spacing^2*rate
  L*(v_L-v_inf) at L=800: 0.500626 spacing^2*rate
eps=-0.3: A=1.362770 spacing, k=-0.67139 spacing*rate
  v_inf=0.403738 spacing*rate, -A*k/2=0.457475 spacing^2*rate
  L*(v_L-v_inf) at L=800: 0.458092 spacing^2*rate
Continuum test (all quantities dimensionless):
  nu=1.0, D=1.0, k=4.0, L=6.283185, smoothing length=0.4
  modes=8, replicas=2000, time step=0.01, window=3 to 8
  v_inf=1.41047, predicted v_L=1.09216
  simulated v_L=1.09021, standard error=0.00498
  predicted correction=-0.31831, simulated=-0.32027
  slope spectrum / Gaussian value: 0.9964 to 1.0042
  mean squared height difference at r=0.3L: sum=1.31947, A*r*(1-r/L)=1.31947
  sharp-cutoff L*(mean square slope-bulk): -0.200, -1.000, -1.800
verified
```
